# Donor binding energy from a 1s–2p line: test program

```python
"""Donor binding energy from a 1s-2p line.

Result under test: E_b = D + R/4, where D is the measured 1s-2p spacing,
R the effective Rydberg, and the 2p level has no central-cell shift.
Effective atomic units inside the solvers: H = p^2/2 - 1/r, R = 1/2,
length unit a = effective Bohr radius. Printed energies carry their units.
The central cell is modelled by the well -U exp(-(r/b)^2).
Material inputs are rough values in the regime of gallium nitride.
"""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gamma

# ---------- inputs ----------
D, R = 0.022, 0.029                 # eV
half_unit = 0.0005                  # eV, rounding of both inputs
mass = 0.22                         # free-electron masses
eps_ratio = 1.1                     # permittivity along / across axis
eps_high = 5.35
phonon = 0.091                      # eV
well_range = 2.0                    # angstrom
N_D, N_A = 1e16, 1e15               # cm^-3
F_break = 3.0                       # MV/cm
T_use, T_cold = 300.0, 10.0         # K

rydberg = sc.value("Rydberg constant times hc in eV")
bohr = sc.value("Bohr radius") * 1e10
kB = sc.k / sc.e
eps_static = np.sqrt(mass * rydberg / R)
a_eff = bohr * eps_static / mass
coulomb = 2 * rydberg * bohr / eps_static      # eV angstrom

# ---------- derived formulas ----------
E_b = D + R / 4
shift_1s = D - 3 * R / 4
E_scaled = 4 * D / 3

# ---------- Gaussian-basis solver ----------
expo = 0.003 * 2.0 ** np.arange(24)
A, B = expo[:, None], expo[None, :]


def rad(power, s):
    """Integral of r^power exp(-s r^2) from 0 to infinity."""
    q = (power + 1) / 2
    return 0.5 * gamma(q) * s ** (-q)


def norm(l):
    return 1 / np.sqrt(rad(2 * l + 2, 2 * expo))


def radial_blocks(l):
    """Overlap, p^2/2 and -1/r for functions r^l exp(-alpha r^2)."""
    s = A + B
    nn = np.outer(norm(l), norm(l))
    S = nn * rad(2 * l + 2, s)
    K = 0.5 * nn * (l * (2 * l + 1) * rad(2 * l, s)
                    - 2 * l * s * rad(2 * l + 2, s)
                    + 4 * A * B * rad(2 * l + 4, s))
    V = -nn * rad(2 * l + 1, s)
    return S, K, V


def levels(l, U=0.0, b=1.0):
    S, K, V = radial_blocks(l)
    nn = np.outer(norm(l), norm(l))
    W = -U * nn * rad(2 * l + 2, A + B + 1 / b ** 2)
    return eigh(K + V + W, S)


s_free, s_vec = levels(0)
p_free, p_vec = levels(1)
assert abs(s_free[0] + 0.5) < 5e-6
assert abs(p_free[0] + 0.125) < 2e-6


def fitted_donor(b, U_max):
    """Choose U to reproduce D; return U, 1s, 2s and 2p energies."""
    def miss(U):
        gap = levels(1, U, b)[0][0] - levels(0, U, b)[0][0]
        return gap - D / (2 * R)
    U = brentq(miss, 0.0, U_max, xtol=1e-12)
    es, ep = levels(0, U, b)[0], levels(1, U, b)[0]
    return U, es[0], es[1], ep[0]


b_narrow = well_range / a_eff
U_n, e1s, e2s, e2p = fitted_donor(b_narrow, 10.0)
E_b_numeric = -e1s * 2 * R
assert abs(E_b_numeric - E_b) < 1e-6
assert abs(E_b_numeric - E_scaled) > 5e-5
ratio_2s = (e2s - s_free[1]) / (e1s - s_free[0])
ratio_2p = (e2p - p_free[0]) / (e1s - s_free[0])
ratio_2p_formula = b_narrow ** 2 / 64
assert abs(ratio_2s * 8 - 1) < 0.03
assert abs(ratio_2p / ratio_2p_formula - 1) < 0.15
# A wide well must violate the assumption of an unshifted 2p level.
_, wide_1s, _, _ = fitted_donor(2.0, 0.1)
wide_error = -wide_1s * 2 * R - E_b
assert wide_error > 1e-5

# ---------- rounding intervals ----------
signs = list(itertools.product((-1, 1), repeat=2))
corners = [(D + i * half_unit, R + j * half_unit) for i, j in signs]
E_range = [d + r / 4 for d, r in corners]
c_range = [d - 3 * r / 4 for d, r in corners]
assert min(c_range) < 0 < max(c_range)


# ---------- anisotropy ----------
def dz_parts(l, m):
    """Angular momentum, coefficients and powers of d/dz of a function."""
    def c(j):
        return np.sqrt((j * j - m * m) / (4 * j * j - 1))
    n = norm(l)
    parts = [(l + 1, -2 * expo * n * c(l + 1), l + 1)]
    if l > 0:
        parts += [(l - 1, (2 * l + 1) * n * c(l), l - 1),
                  (l - 1, -2 * expo * n * c(l), l + 1)]
    return parts


def p_level(m, eta):
    """Lowest odd level; inverse masses 1+eta/3 across, 1-2eta/3 along."""
    size = len(expo)
    H, S = np.zeros((2 * size,) * 2), np.zeros((2 * size,) * 2)
    for i, l1 in enumerate((1, 3)):
        for j, l2 in enumerate((1, 3)):
            box = (slice(i * size, (i + 1) * size),
                   slice(j * size, (j + 1) * size))
            if i == j:
                s0, k0, v0 = radial_blocks(l1)
                S[box] = s0
                H[box] = (1 + eta / 3) * k0 + v0
            for L1, c1, q1 in dz_parts(l1, m):
                for L2, c2, q2 in dz_parts(l2, m):
                    if L1 == L2:
                        pz2 = np.outer(c1, c2) * rad(q1 + q2 + 2, A + B)
                        H[box] -= 0.5 * eta * pz2
    return eigh(H, S, eigvals_only=True)[0]


small = 0.01
for m, coefficient in ((0, -4 / 15), (1, 2 / 15)):
    change = p_level(m, small) - p_level(m, 0.0)
    assert abs(change / (small * coefficient / 8) - 1) < 0.03


def potential(x, y, z):
    """Point-charge potential for permittivities 1, 1, eps_ratio."""
    return 1 / np.sqrt(eps_ratio * (x * x + y * y) + z * z)


h, point = 1e-3, np.array([0.7, 0.4, 0.9])
second = []
for axis in np.eye(3):
    second.append((potential(*(point + h * axis)) - 2 * potential(*point)
                   + potential(*(point - h * axis))) / h ** 2)
assert abs(second[0] + second[1] + eps_ratio * second[2]) < 1e-5
mass_ratio = 1 / eps_ratio          # inverse mass along / across, rescaled
eta = 3 * (1 - mass_ratio) / (2 + mass_ratio)
bind_p0 = -p_level(0, eta) * 2 * R
bind_p1 = -p_level(1, eta) * 2 * R

# ---------- polaron mass ----------
alpha = (1 / eps_high - 1 / eps_static) * np.sqrt(rydberg * mass / phonon)


def self_energy(p):
    """Minus second-order energy / alpha; phonon energy = 2m = 1."""
    def f(k):
        return np.arctanh(2 * k * p / (1 + k * k)) / (2 * k * p)
    return 2 / np.pi * quad(f, 0, np.inf, epsabs=1e-11, epsrel=1e-11)[0]


mass_coefficient = (self_energy(0.1) - 1.0) / 0.1 ** 2
assert abs(mass_coefficient - 1 / 6) < 2e-3
polaron_change = alpha * R / 24

# ---------- field of charged centres ----------
r_charge = (3 / (4 * np.pi * 2 * N_A)) ** (1 / 3) * 1e8
F_random = coulomb / r_charge ** 2             # V/angstrom
mix = np.outer(norm(0), norm(1)) * rad(4, A + B)
dipole = abs(s_vec[:, 1] @ mix @ p_vec[:, 0]) / np.sqrt(3)
assert abs(dipole - 3) < 1e-3
stark = 3 * F_random * a_eff

# ---------- donor in a device field ----------
F_barrier = E_b ** 2 / (4 * coulomb)
x0 = np.sqrt(coulomb / F_barrier)
top = minimize_scalar(lambda x: coulomb / x + F_barrier * x,
                      bounds=(0.1 * x0, 10 * x0), method="bounded")
assert abs(top.fun - E_b) < 1e-7

# ---------- thermal occupation and compensation ----------
kT = kB * T_use
N_c = 2 * (mass * sc.m_e * sc.k * T_use
           / (2 * np.pi * sc.hbar ** 2)) ** 1.5 * 1e-6


def electrons(binding, partition=1.0):
    K = N_c / (2 * partition) * np.exp(-binding / kT)
    q = N_A + K
    return 2 * K * (N_D - N_A) / (q + np.sqrt(q * q + 4 * K * (N_D - N_A)))


def neutrality(mu):
    """Charge balance with full Fermi statistics; mu in units of kT."""
    integral = quad(lambda t: 2 * t * t / (1 + np.exp(t * t - mu)),
                    0, 8, epsabs=1e-12)[0]
    n = N_c * 2 / np.sqrt(np.pi) * integral
    neutral = N_D / (1 + 0.5 * np.exp(-E_b / kT - mu))
    return n, (n + N_A + neutral - N_D) / N_D


n_ground = electrons(E_b)
mu_full = brentq(lambda mu: neutrality(mu)[1], -20, 5)
n_full = neutrality(mu_full)[0]
assert abs(n_full / n_ground - 1) < 1e-3
n_excited = electrons(E_b, 1 + 4 * np.exp(-D / kT))
n_no_shift = electrons(R)
pop_cold = 3 * np.exp(-D / (kB * T_cold))
pop_use = 3 * np.exp(-D / kT)


# ---------- output ----------
def show(label, value, unit="", form=".5f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Measured 1s-2p spacing D", D, "eV")
show("Effective Rydberg R", R, "eV")
show("2p binding R/4", R / 4, "eV")
show("Donor binding E_b", E_b, "eV")
show("Donor binding E_b, converted", E_b * 1000, "meV", ".2f")
show("Apparent 1s central-cell lowering", shift_1s, "eV")
show("Wrong scaling result 4D/3", E_scaled, "eV")
show("Half unit of input rounding", half_unit, "eV")
show("E_b lower rounding limit", min(E_range), "eV", ".6f")
show("E_b upper rounding limit", max(E_range), "eV", ".6f")
show("1s lowering, lower limit", min(c_range), "eV", ".6f")
show("1s lowering, upper limit", max(c_range), "eV", ".6f")
show("Rough effective mass", mass, "electron masses", ".2f")
show("Static permittivity from R and mass", eps_static, "", ".2f")
show("Effective Bohr radius", a_eff, "angstrom", ".2f")
show("Central-cell well range b", well_range, "angstrom", ".1f")
show("Fitted well depth U", U_n * 2 * R, "eV", ".4f")
show("Binding by diagonalization", E_b_numeric, "eV", ".7f")
show("2s/1s shift ratio, numerical", ratio_2s, "", ".4f")
show("2p/1s shift ratio, numerical", ratio_2p, "", ".3e")
show("2p/1s shift ratio, formula", ratio_2p_formula, "", ".3e")
show("Wide-well range", 2 * a_eff, "angstrom", ".1f")
show("Wide-well error of inferred E_b", wide_error, "eV", ".6f")
show("Permittivity ratio along/across", eps_ratio, "", ".2f")
show("Anisotropy parameter eta", eta, "", ".5f")
show("2p0 binding with anisotropy", bind_p0, "eV", ".6f")
show("2p+- binding with anisotropy", bind_p1, "eV", ".6f")
show("E_b if line ends on 2p0", D + bind_p0, "eV", ".6f")
show("E_b if line ends on 2p+-", D + bind_p1, "eV", ".6f")
show("High-frequency permittivity", eps_high, "", ".2f")
show("Optical phonon energy", phonon, "eV", ".3f")
show("Polaron coupling alpha", alpha, "", ".3f")
show("Polaron mass coefficient, numerical", mass_coefficient, "", ".4f")
show("E_b rise if R used a bare mass", polaron_change, "eV", ".6f")
show("Donor density", N_D, "cm^-3", ".1e")
show("Acceptor density", N_A, "cm^-3", ".1e")
show("Typical distance to a charge", r_charge, "angstrom", ".0f")
show("Field of one charge at that distance", F_random * 100, "MV/cm", ".2e")
show("2s-2p dipole, numerical", dipole, "effective Bohr radii", ".4f")
show("Stark half-splitting of n=2", stark, "eV", ".6f")
show("Field removing donor barrier", F_barrier * 100, "MV/cm", ".4f")
show("Rough breakdown field", F_break, "MV/cm", ".1f")
show("Cold measurement temperature", T_cold, "K", ".0f")
show("2p/1s population, cold", pop_cold, "", ".2e")
show("Temperature of use", T_use, "K", ".0f")
show("2p/1s population, in use", pop_use, "", ".3f")
show("Thermal energy in use", kT, "eV")
show("Conduction-band density N_c", N_c, "cm^-3", ".3e")
show("Electrons, ground level only", n_ground, "cm^-3", ".4e")
show("Electrons, full Fermi statistics", n_full, "cm^-3", ".4e")
show("Electrons, n=2 counted as fully bound", n_excited, "cm^-3", ".4e")
show("Electrons if E_b were R", n_no_shift, "cm^-3", ".4e")
print("OK")
```

It prints:

```
Measured 1s-2p spacing D: 0.02200 eV
Effective Rydberg R: 0.02900 eV
2p binding R/4: 0.00725 eV
Donor binding E_b: 0.02925 eV
Donor binding E_b, converted: 29.25 meV
Apparent 1s central-cell lowering: 0.00025 eV
Wrong scaling result 4D/3: 0.02933 eV
Half unit of input rounding: 0.00050 eV
E_b lower rounding limit: 0.028625 eV
E_b upper rounding limit: 0.029875 eV
1s lowering, lower limit: -0.000625 eV
1s lowering, upper limit: 0.001125 eV
Rough effective mass: 0.22 electron masses
Static permittivity from R and mass: 10.16
Effective Bohr radius: 24.44 angstrom
Central-cell well range b: 2.0 angstrom
Fitted well depth U: 0.2978 eV
Binding by diagonalization: 0.0292500 eV
2s/1s shift ratio, numerical: 0.1242
2p/1s shift ratio, numerical: 1.077e-04
2p/1s shift ratio, formula: 1.047e-04
Wide-well range: 48.9 angstrom
Wide-well error of inferred E_b: 0.000032 eV
Permittivity ratio along/across: 1.10
Anisotropy parameter eta: 0.09375
2p0 binding with anisotropy: 0.007441 eV
2p+- binding with anisotropy: 0.007164 eV
E_b if line ends on 2p0: 0.029441 eV
E_b if line ends on 2p+-: 0.029164 eV
High-frequency permittivity: 5.35
Optical phonon energy: 0.091 eV
Polaron coupling alpha: 0.507
Polaron mass coefficient, numerical: 0.1674
E_b rise if R used a bare mass: 0.000613 eV
Donor density: 1.0e+16 cm^-3
Acceptor density: 1.0e+15 cm^-3
Typical distance to a charge: 492 angstrom
Field of one charge at that distance: 5.85e-04 MV/cm
2s-2p dipole, numerical: 3.0000 effective Bohr radii
Stark half-splitting of n=2: 0.000429 eV
Field removing donor barrier: 0.0151 MV/cm
Rough breakdown field: 3.0 MV/cm
Cold measurement temperature: 10 K
2p/1s population, cold: 2.45e-11
Temperature of use: 300 K
2p/1s population, in use: 1.281
Thermal energy in use: 0.02585 eV
Conduction-band density N_c: 2.589e+18 cm^-3
Electrons, ground level only: 8.7938e+15 cm^-3
Electrons, full Fermi statistics: 8.7935e+15 cm^-3
Electrons, n=2 counted as fully bound: 8.4789e+15 cm^-3
Electrons if E_b were R: 8.7957e+15 cm^-3
OK
```
